# Oxygen areal densities and interface-dipole flat-band shifts for Al2O3 and La2O3

## Problem

A transistor gate stack consists of silicon, 1 nm of SiO2, 3 nm of a high-permittivity oxide, and a gate. The oxide is Al2O3 in one device and La2O3 in the other. Rough molar volumes are 27 cm³/mol for SiO2 glass, 26 cm³/mol for dense crystalline Al2O3 and 50 cm³/mol for La2O3.

The Kita-Toriumi model assigns to each oxide an oxygen areal density

$$\sigma=v^{-2/3},\qquad v=\frac{V_m}{\nu N_A},$$

where $V_m$ is the molar volume, $\nu$ the number of oxygen atoms per formula unit, $N_A$ Avogadro's number and $v$ the volume per oxygen atom. Where two oxides meet, oxygen moves as O²⁻ from the side with the larger $\sigma$ to the side with the smaller one, leaving vacancies of charge $+2$. The separated charges form a dipole layer.

Find

1. the three areal densities;
2. the sign of the flat-band shift in each device, and the ratio of the two shifts;
3. the shifts in volts;
4. the molar volume at which an oxide M2O3 would give no shift.

The molar volumes suffice for questions 1, 2 and 4, provided that for the ratio both interfaces have the same dipole properties. Question 3 needs more. Take a dipole length $d=0.2$ nm, a relative permittivity $\kappa_d=5$ in the dipole layer, and a transfer fraction $f=0.15$: of the ions that would have to move to make the two densities equal, this fraction does move. The value of $f$ is chosen to give shifts of tenths of a volt, the rough size seen in such stacks. The volts found below are therefore no prediction from molar volumes alone.

The algebra is in atomic units, with the elementary charge equal to one. The $z$ axis points from silicon to gate, and $\phi$ is the potential felt by a positive charge. The interface is sharp and laterally uniform, and the gate interface is the same with and without the dipole.

## First estimate by scaling

Let $\sigma_S$ and $\sigma_h$ belong to SiO2 and the high-permittivity oxide. The number of moved ions per area scales as $f(\sigma_h-\sigma_S)/2$, since each ion lowers one density and raises the other. Each carries two charges, so the sheet charge is about $f(\sigma_h-\sigma_S)$. A parallel-plate capacitor with this charge and gap $d$ has the voltage

$$|\Delta V|\sim \frac{4\pi d}{\kappa_d}\,f\,|\sigma_h-\sigma_S| .$$

For small differences in volume per oxygen, put $v_h=v_S(1+u)$. Because $\sigma\propto v^{-2/3}$,

$$\sigma_h-\sigma_S\approx-\tfrac23\,u\,\sigma_S .$$

The volumes per mole of oxygen are $27/2=13.5$, $26/3=8.67$ and $50/3=16.67$ cm³. Hence $u=8.67/13.5-1=-0.358$ for Al2O3 and $u=16.67/13.5-1=+0.235$ for La2O3.

In SiO2 there are 44.61 oxygens per nm³, so their typical spacing is $44.61^{-1/3}=0.28$ nm and $\sigma_S=12.58$ nm⁻². The density differences are then about $+3.0$ and $-2.0$ nm⁻².

To obtain volts, the atomic-unit factor $4\pi$ is replaced by $e/\varepsilon_0=18.095$ V nm. The common prefactor is

$$18.095\times\frac{0.15\times0.2}{5}=0.1086\ \text{V nm}^2 .$$

The estimated magnitudes are 0.33 V for Al2O3 and 0.21 V for La2O3. For the signs, consider where the positive sheet lies. Al2O3 loses O²⁻, so its side, nearer the gate, is positive. The potential rises towards the gate, and the shift is positive. La2O3 gains O²⁻, and the shift is negative. The estimated ratio is $-0.358/0.235\approx-1.5$.

## Solution of the model

### Areal densities

A layer of thickness $v^{1/3}$ contains $v^{1/3}/v=v^{-2/3}$ oxygens per area, which is the meaning of $\sigma$. One cm³ is $10^{21}$ nm³, so the number of oxygens per nm³ is $602.2\,\nu/V_m$ with $V_m$ in cm³/mol:

$$\begin{aligned}
\text{SiO}_2:&\quad 602.2\times2/27=44.61,&\sigma&=44.61^{2/3}=12.58\ \text{nm}^{-2},\\
\text{Al}_2\text{O}_3:&\quad 602.2\times3/26=69.49,&\sigma&=69.49^{2/3}=16.90\ \text{nm}^{-2},\\
\text{La}_2\text{O}_3:&\quad 602.2\times3/50=36.13,&\sigma&=36.13^{2/3}=10.93\ \text{nm}^{-2}.
\end{aligned}$$

In the unit common for interface densities these are $1.26$, $1.69$ and $1.09\times10^{15}$ cm⁻².

The quantity $\sigma$ is an index of packing and need not equal the density of any atomic plane. Take oxygen on a face-centred cubic lattice with cube edge $a$. There are $4/a^3$ atoms per volume, so $\sigma=4^{2/3}/a^2=2.520/a^2$. A (111) plane holds $4/(\sqrt3a^2)=2.309/a^2$, or 0.916 of $\sigma$; a (100) plane holds $2/a^2$, or 0.794 of $\sigma$. These departures are comparable with the 13% by which La2O3 lies below SiO2. The model's rule therefore refers to the volume-based index, used in the same way on both sides.

### Number of moved ions

Let $x$ be the number of ions per area that pass from the high-permittivity oxide into SiO2; a negative $x$ means the opposite direction. Equal densities would require

$$\sigma_h-x=\sigma_S+x\quad\Longrightarrow\quad x=\frac{\sigma_h-\sigma_S}{2}.$$

With the transfer fraction,

$$x=\frac f2(\sigma_h-\sigma_S).$$

This gives $x=0.15\times4.32/2=+0.324$ nm⁻² for Al2O3 and $x=-0.15\times1.65/2=-0.124$ nm⁻² for La2O3.

### Potential across the stack

The moved ions form a sheet of charge $-2x$ at $z_1$ in the SiO2, and the vacancies a sheet $+2x$ at $z_2=z_1+d$. Poisson's equation is

$$\frac{d}{dz}\!\left(\kappa\frac{d\phi}{dz}\right)=-4\pi\left[-2x\,\delta(z-z_1)+2x\,\delta(z-z_2)\right].$$

At flat band the field in silicon vanishes. With no charge at the Si/SiO2 interface, $\kappa\phi'=0$ up to $z_1$. Integration across the first sheet raises $\kappa\phi'$ by $8\pi x$; integration across the second lowers it by the same amount. The field is confined to the dipole layer, where $\phi'=8\pi x/\kappa_d$. The potential at the gate exceeds that at the silicon by

$$\Delta V_{FB}=\frac{8\pi x d}{\kappa_d}=\frac{4\pi f d}{\kappa_d}\,(\sigma_h-\sigma_S).$$

Without the dipole, the flat-band voltage is set by the difference of work functions. The dipole adds $\Delta V_{FB}$ to it, with the sign shown. For the two devices,

$$\begin{aligned}
\text{Al}_2\text{O}_3:&\quad 0.1086\times(+4.32)=+0.47\ \text{V},\\
\text{La}_2\text{O}_3:&\quad 0.1086\times(-1.65)=-0.18\ \text{V}.
\end{aligned}$$

With common $f$, $d$ and $\kappa_d$ the prefactor cancels from the ratio, which is $-2.62$ for these molar volumes.

If the silicon surface field is not zero, $\kappa\phi'$ gains the same constant $C$ throughout the stack. It adds $C\int dz/\kappa$ to the gate voltage, with or without the dipole. At a given surface potential of the silicon, and with the layers held fixed, the dipole therefore shifts the gate voltage by the same $\Delta V_{FB}$. The whole capacitance-voltage curve moves rigidly.

### The molar volume of zero shift

The shift vanishes when the volumes per oxygen agree:

$$\frac{V_m}{3}=\frac{V_m(\text{SiO}_2)}{2}\quad\Longrightarrow\quad V_m=\tfrac32\times27=40.5\ \text{cm}^3/\text{mol}.$$

An oxide M2O3 below this value gives a positive shift in the model, and one above it a negative shift. La2O3 would have to be 19% smaller in volume to reach the boundary, and Al2O3 56% larger.

## Comparison of estimate and solution

The estimate has the right signs but misjudges both sizes. For Al2O3 it gives 0.33 V instead of 0.47 V, 30% below the solution. For La2O3 it gives 0.21 V instead of 0.18 V, about 20% above it. Both use the same electrostatics, so the discrepancy comes from replacing the power law by its tangent. In terms of $u$ the solution reads

$$\Delta V_{FB}=V_0\left[(1+u)^{-2/3}-1\right],\qquad V_0=\frac{4\pi fd\,\sigma_S}{\kappa_d}=0.1086\times12.58=1.37\ \text{V}.$$

The second derivative of $(1+u)^{-2/3}$ is $\tfrac{10}{9}(1+u)^{-8/3}$, which is positive for $u>-1$. The curve lies above its tangent at $u=0$. The tangent thus makes positive shifts too small and negative shifts too large in magnitude. The next term of the expansion,

$$(1+u)^{-2/3}-1=-\tfrac23u+\tfrac59u^2-\dots,$$

changes the bracket from $0.239$ to $0.310$ for Al2O3 and from $-0.156$ to $-0.126$ for La2O3. The shifts become $+0.42$ and $-0.17$ V, much closer to the solution.

The curvature also makes the two directions unequal. As the volume per oxygen grows without limit, $\sigma_h\to0$ and the shift tends to $-V_0=-1.37$ V. For small volumes the formula has no corresponding upper limit. Both ends lie outside the range of real oxides and show the form of the law, not attainable voltages.

## Why a fraction of the ions

For complete equalisation, $f=1$, the formula gives $+3.13$ V and $-1.19$ V. The energy stored in the dipole layer shows what this would cost. Per area,

$$U=\frac{1}{8\pi}\,\kappa_d\left(\frac{8\pi x}{\kappa_d}\right)^2 d=\frac{8\pi d}{\kappa_d}x^2,
\qquad \frac{dU}{dx}=\frac{16\pi d}{\kappa_d}x=2\,\Delta V_{FB}.$$

For smeared sheets, the last ion moved in Al2O3 costs 6.26 eV at $f=1$, but 0.94 eV at $f=0.15$. Smearing overstates this repulsion, because the ion-vacancy pairs lie about 1.8 nm apart at $f=0.15$ and 0.7 nm apart at $f=1$, well beyond $d$. Summing the interaction between point-ion pairs in the same dielectric gives 2.7 and 0.40 eV if the pairs occupy oxygen sites at random, and 1.6 and 0.10 eV if they form a square lattice. The attraction within each pair, a constant per ion, is left out. In every case the cost rises steeply with $x$, and a gain in structural energy must pay for it.

Suppose, as a further assumption, that this structural energy is quadratic in the remaining mismatch, $\tfrac12A(\sigma_h-\sigma_S-2x)^2$, with stiffness $A$. Setting the derivative of the total energy to zero gives

$$-2A(\sigma_h-\sigma_S-2x)+\frac{16\pi d}{\kappa_d}x=0
\quad\Longrightarrow\quad
x=\frac{\sigma_h-\sigma_S}{2}\,\frac{1}{1+4\pi d/(\kappa_dA)} .$$

The last factor is $f$. With a dipole energy quadratic in $x$, it is the same for both oxides if $A$, $d$ and $\kappa_d$ are the same. This is the condition behind the predicted ratio, and nothing in the molar volumes guarantees it. For ordered discrete dipoles the energy grows roughly as $x^{5/2}$; an $A$ that gives $f=0.15$ for Al2O3 then gives $f\approx0.20$ for La2O3 and a ratio near $-2.0$.

## Dipole or fixed charge

A net positive charge $N$ per area at $z_2$ also shifts the flat band. With zero field below it, $\kappa\phi'=-4\pi N$ above it, and over the thickness $t_h$ of the upper oxide, with permittivity $\kappa_h$,

$$\Delta V_{N}=-\frac{4\pi N t_h}{\kappa_h}.$$

For $N=0.01$ nm⁻², that is $10^{12}$ cm⁻², the shift is $-0.060$ V in Al2O3 ($\kappa_h=9$) and $-0.027$ V in La2O3 ($\kappa_h=20$). Such a charge is 1.5% and 4.0%, respectively, of one sheet of the dipole, so a slight imbalance between the sheets has a visible effect.

The dependence on thickness separates the two causes. If $N$ and everything else are held fixed while $t_h$ varies, the fixed-charge term is linear in $t_h$, whereas the dipole term is constant. If the stack holds no other charge, extrapolation to $t_h=0$ leaves the dipole shift added to the work-function difference. In a real stack, charge at the Si/SiO2 interface would also contribute to this intercept, and charge spread uniformly through the upper oxide would add a term quadratic in $t_h$.

## The model beside real stacks

Shifts of some tenths of a volt, positive for Al2O3 and negative for La2O3, agree with what is seen. The agreement in size follows from the choice of $f$. The agreement in sign for two oxides does not establish oxygen transfer as the cause. The same rule gives MgO a larger $\sigma$ than SiO2 and hence a positive shift, whereas the reported shift is negative. Cation migration, silicate formation and differences in bond polarity are competing explanations that the model omits.

The crystalline molar volume of Al2O3 is a doubtful input, because deposited films are usually amorphous and less dense. With a rough film value of 33 cm³/mol, $\sigma=14.42$ nm⁻² and the shift falls from $+0.47$ to $+0.20$ V. The ratio to the La2O3 shift then falls in magnitude from 2.6 to about 1.1. For La2O3, a molar volume 5% smaller changes the shift from $-0.18$ to $-0.14$ V. This sensitivity arises because $\sigma_h-\sigma_S$ is a small difference of larger numbers: a small relative change in volume is multiplied by about $\tfrac23\times10.93/1.65=4.4$ for La2O3 and by about $\tfrac23\times16.90/4.32=2.6$ for Al2O3. The SiO2 volume matters as much: changing it from 26.5 to 27.5 cm³/mol moves the ratio from $-2.3$ to $-3.0$. The signs survive these changes; the ratio is much less secure. An alumina film as light as 2.5 g/cm³ would reach 40.5 cm³/mol and lose its shift in the model.

The permittivity of a layer one bond long is also uncertain. If it steps at mid-layer from the SiO2 value 3.9 to $\kappa_h$, the factor $d/\kappa_d$ becomes $(d/2)(1/3.9+1/\kappa_h)$. At the same $x$, the shifts are $+0.43$ and $-0.14$ V. With the uniform value $\kappa_d=5$, the laterally averaged field inside the layer is 23.5 MV/cm for Al2O3 and 8.9 MV/cm for La2O3, against a rough breakdown field of 10 MV/cm for SiO2 films. A film's breakdown field does not carry over directly to a single bond length, and it does not measure how linear the dielectric response is. The local field also differs strongly from the average: for ordered point pairs it is about 45 MV/cm at 0.28 nm from a pair and a few MV/cm or less between pairs. The linear response assumed here is therefore not tested by this comparison.

Finally, the sheets consist of discrete ions. A dipole of moment $2d$ at height $z$ above the silicon produces a potential of magnitude $2dz/[\kappa_d(\rho^2+z^2)^{3/2}]$ at lateral distance $\rho$. For independent random positions in a uniform dielectric, without image charges, the variance is

$$|x|\int_0^\infty\frac{4d^2z^2}{\kappa_d^2(\rho^2+z^2)^3}\,2\pi\rho\,d\rho
=\frac{8\pi|x|d^2z^2}{\kappa_d^2}\,\frac{1}{4z^4}
=\frac{2\pi|x|d^2}{\kappa_d^2z^2}.$$

At $z=1.1$ nm, with the dipole layer lying on top of the full 1 nm of SiO2, its square root is 0.075 V for Al2O3 and 0.046 V for La2O3; a dipole centred at $z=1.0$ nm gives values 10% larger. These are 16% and 26% of the mean shifts. They are estimates only: the differing permittivities of the layers and the silicon, screening by the gate, and correlations between the dipoles would all change them. For random positions, the layered permittivities with the gate and with silicon as a dielectric of permittivity 11.7 lower them to 0.058 and 0.043 V. A square lattice of dipoles in the same stack gives only about 0.006 and 0.013 V. The potential at the silicon can thus vary on the nanometre scale even when its average is well defined, by an amount that depends on how disordered the dipoles are.

## Numbers as computed

```
e/eps0 = 18.095 V nm
dipole length = 0.2 nm, kappa_d = 5.0, f = 0.15
SiO2 thickness = 1.0 nm, high-k thickness = 3.0 nm
SiO2: V_m = 27.0 cm^3/mol, kappa = 3.9
SiO2: oxygen density = 44.61 nm^-3
SiO2: sigma = 12.58 nm^-2 = 1.258e+15 cm^-2
Al2O3: V_m = 26.0 cm^3/mol, kappa = 9.0
Al2O3: oxygen density = 69.49 nm^-3
Al2O3: sigma = 16.90 nm^-2 = 1.690e+15 cm^-2
Al2O3: sigma/sigma_SiO2 = 1.344
Al2O3: sigma - sigma_SiO2 = +4.32 nm^-2
Al2O3: ions moved into SiO2, x = +0.324 nm^-2
Al2O3: flat-band shift = +0.469 V
Al2O3: shift at full equalisation f=1 = +3.13 V
Al2O3: cost of last ion = 0.94 eV
Al2O3: cost of last ion at f=1 = 6.26 eV
Al2O3: shift with stepped permittivity = +0.431 V
Al2O3: shift from fixed charge alone = -0.060 V
Al2O3: fixed/dipole sheet charge = 0.015
Al2O3: dipole-layer field = 23.5 MV/cm
Al2O3: rms potential fluctuation at Si = 0.075 V
La2O3: V_m = 50.0 cm^3/mol, kappa = 20.0
La2O3: oxygen density = 36.13 nm^-3
La2O3: sigma = 10.93 nm^-2 = 1.093e+15 cm^-2
La2O3: sigma/sigma_SiO2 = 0.869
La2O3: sigma - sigma_SiO2 = -1.65 nm^-2
La2O3: ions moved into SiO2, x = -0.124 nm^-2
La2O3: flat-band shift = -0.179 V
La2O3: shift at full equalisation f=1 = -1.19 V
La2O3: cost of last ion = 0.36 eV
La2O3: cost of last ion at f=1 = 2.39 eV
La2O3: shift with stepped permittivity = -0.137 V
La2O3: shift from fixed charge alone = -0.027 V
La2O3: fixed/dipole sheet charge = 0.040
La2O3: dipole-layer field = 8.9 MV/cm
La2O3: rms potential fluctuation at Si = 0.046 V
ratio of shifts Al2O3/La2O3 = -2.62
critical M2O3 molar volume = 40.5 cm^3/mol
fixed charge assumed = 1.0e+12 cm^-2
rough SiO2 breakdown field = 10 MV/cm
Al2O3 film, V_m = 33.0 cm^3/mol: sigma = 14.42 nm^-2
Al2O3 film: flat-band shift = +0.200 V
La2O3, V_m = 47.5 cm^3/mol: shift = -0.138 V
tilted-slab count / sigma (Al2O3 density) = 1.002
fcc oxygen (111) plane density / sigma = 0.916
fcc oxygen (100) plane density / sigma = 0.794
Al2O3: sampled rms fluctuation at Si = 0.075 V
```
